Dear colleague,

A single lossless, isotropic top coating can remove the reflection of s-polarised light from the resist at a chosen angle. At oblique incidence, however, no choice of index and thickness removes the s and p reflections together, unless the resist has the same index as the medium above it. I derive this for you from Maxwell's equations, without assuming a quarter-wave thickness in advance, and then work out how much reflection is left.

## Premises and conventions

1. The ambient fills $z<0$, the coating $0<z<d$ and the resist $z>d$. The interfaces are flat and carry no free charge or current.
2. Each medium is homogeneous, isotropic, non-magnetic and lossless, with real positive indices $n_a$, $n_t$ and $n_r$ in that order. You are free to choose any $n_t>0$ and any $d\ge 0$.
3. A plane wave of vacuum wavelength $\lambda$ arrives from the ambient, with $xz$ as the plane of incidence. The time factor is $e^{-i\omega t}$, and $k=\omega/c=2\pi/\lambda$. The resist carries the transmitted wave alone, so the reflection in question is that of the coated resist surface by itself.
4. The angle of incidence is $\theta_a$, and $\beta=n_a\sin\theta_a$ is the numerical aperture of the ray. The wave propagates in both ambient and resist: $0\le\beta<\min(n_a,n_r)$.

The boundary conditions must hold at every $x$, so the fields in all three media share the factor $e^{ik\beta x}$. The normal component of the wave vector in medium $j$ is $kq_j$, where

$$q_j^2=n_j^2-\beta^2,\qquad j=a,t,r. \tag{1}$$

By premise 4, $q_a$ and $q_r$ can be taken real and positive. Then $q_a=n_a\cos\theta_a$ and $q_r=n_r\cos\theta_r$, with the angle in the resist given by Snell's law, $n_r\sin\theta_r=\beta$. I leave the sign of $q_t^2$ open, so that a coating in which the field is evanescent is included. The label s means that the electric field is perpendicular to the plane of incidence, and p that it lies in that plane. For both, reflection amplitudes are ratios of tangential electric fields.

## Step 1. The two admittances

Write $\mathbf h=Z_0\mathbf H$, where $Z_0$ is the impedance of the vacuum. Maxwell's curl equations in a medium of index $n$ become

$$\nabla\times\mathbf E=ik\,\mathbf h,\qquad \nabla\times\mathbf h=-ikn^2\,\mathbf E .$$

Nothing depends on $y$, and $\partial_x$ acts as $ik\beta$. The six equations therefore split into two sets of three. A prime will denote $\partial_z$.

The s set is $-E_y'=ikh_x$, $h_z=\beta E_y$ and $h_x'-ik\beta h_z=-ikn^2E_y$. Put $U=E_y$ and $V=-h_x$, and eliminate $h_z$:

$$U'=ikV,\qquad V'=ikq^2U .$$

The p set is $h_y'=ikn^2E_x$, $E_z=-\beta h_y/n^2$ and $E_x'-ik\beta E_z=ikh_y$. Put $U=E_x$ and $V=h_y$, and eliminate $E_z$:

$$U'=ik\,\frac{q^2}{n^2}\,V,\qquad V'=ikn^2U .$$

Both pairs have the form

$$U'=ik\,\frac{q}{Y}\,V,\qquad V'=ikqY\,U, \tag{2}$$

with the admittances

$$Y^{(s)}=q,\qquad Y^{(p)}=\frac{n^2}{q}. \tag{3}$$

A wave $U\propto e^{\pm ikqz}$ has $V=\pm YU$. Since $U$ and $V$ are tangential field components, premise 1 makes them continuous at both interfaces. For either polarisation the mean energy flux along $z$ is $\mathrm{Re}(UV^*)/2Z_0$.

## Step 2. Reflection by the coated surface

Inside the coating, the solution of (2) with given values at $z=d$ is

$$U(z)=U(d)\cos\phi+\frac{i}{Y_t}V(d)\sin\phi,\qquad V(z)=iY_tU(d)\sin\phi+V(d)\cos\phi,$$

where $\phi=kq_t(z-d)$, as you can confirm by differentiating. At the top of the coating $\phi=-\delta$, with the phase thickness

$$\delta=kq_td. \tag{4}$$

Because the coating is isotropic, $q_t$ is the same for s and p, and so is $\delta$.

Give the incident wave unit amplitude at $z=0$, and call the reflected amplitude $r$ and the transmitted amplitude $\tau$. Then $U(0)=1+r$ and $V(0)=Y_a(1-r)$, while premise 3 gives $U(d)=\tau$ and $V(d)=Y_r\tau$. Continuity requires

$$1+r=\tau\left(\cos\delta-i\frac{Y_r}{Y_t}\sin\delta\right),\qquad Y_a(1-r)=\tau\left(Y_r\cos\delta-iY_t\sin\delta\right).$$

Multiply the first equation by $Y_a$. Adding the second gives $2Y_a=\tau D$, and subtracting it gives $2Y_ar=\tau N$, where

$$N=(Y_a-Y_r)\cos\delta-i\left(\frac{Y_aY_r}{Y_t}-Y_t\right)\sin\delta, \tag{5}$$

$$D=(Y_a+Y_r)\cos\delta-i\left(\frac{Y_aY_r}{Y_t}+Y_t\right)\sin\delta. \tag{6}$$

The coating's $q_t$ enters through $\cos\delta$, $\sin\delta/q_t$ and $q_t\sin\delta$. Each is a power series in $q_t^2$ with real coefficients. Each is therefore real whether $q_t^2$ is positive or negative, and has a finite limit at $q_t=0$. Hence (5) and (6) display the real and imaginary parts of $N$ and $D$ for every coating allowed by premise 2.

Squaring those parts and subtracting, we find

$$|D|^2-|N|^2=4Y_aY_r\left(\cos^2\delta+\sin^2\delta\right)=4Y_aY_r>0 .$$

So $D$ cannot vanish, and we may divide by it:

$$r=\frac{N}{D},\qquad \tau=\frac{2Y_a}{D}.$$

The flux formula gives the reflectance $R=|r|^2$ and the transmittance $T=(Y_r/Y_a)|\tau|^2$, and the identity just found says that $R+T=1$. The reflection vanishes if and only if both parts of $N$ vanish:

$$(Y_a-Y_r)\cos\delta=0,\qquad \left(\frac{Y_aY_r}{Y_t}-Y_t\right)\sin\delta=0. \tag{7}$$

## Step 3. Cancelling s fixes the coating

Suppose that $n_a\ne n_r$. By (1), $q_a^2-q_r^2=n_a^2-n_r^2$, so the s admittances of ambient and resist differ at every allowed $\beta$. The first condition in (7) then forces $\cos\delta=0$.

If $q_t^2\le0$, then $\cos\delta=\cosh(k|q_t|d)\ge1$, and the condition fails. The wave must therefore propagate in the coating, with $q_t>0$, and $\delta$ must be an odd multiple of $\pi/2$. By (4),

$$d=\frac{(2m+1)\lambda}{4q_t},\qquad m=0,1,2,\dots \tag{8}$$

I call any film that obeys (8) a quarter-wave film at the given $\beta$. It has $\sin\delta=\pm1$, which cancels between (5) and (6) and leaves

$$r=\frac{w-1}{w+1},\qquad w=\frac{Y_aY_r}{Y_t^2}>0 . \tag{9}$$

With the admittances (3), the two values of $w$ are

$$w_s=\frac{q_aq_r}{q_t^2},\qquad w_p=\frac{n_a^2n_r^2}{n_t^4}\,\frac{q_t^2}{q_aq_r}. \tag{10}$$

The s reflection vanishes when $w_s=1$, that is, when $q_t^2=q_aq_r$. By (1) the index must be $n_t=n_s$, where

$$\boxed{\,n_s^2=\beta^2+\sqrt{(n_a^2-\beta^2)(n_r^2-\beta^2)}\,} \tag{11}$$

Conversely, (8) and (11) satisfy both conditions in (7), so they are necessary and sufficient. Since $q_t$ is the geometric mean of $q_a$ and $q_r$, the index $n_s$ lies between $n_a$ and $n_r$. Cancelling s has now used up both of your design variables, apart from the integer $m$, which does not appear in (9).

## Step 4. That coating does not cancel p

The phase thickness is common to both polarisations, so the film of Step 3 is a quarter-wave film for p as well, and (9) applies. Multiplying the two expressions in (10) eliminates all the $q_j$:

$$w_sw_p=\left(\frac{n_an_r}{n_t^2}\right)^2. \tag{12}$$

To cancel both reflections we need $w_s=w_p=1$, and hence $n_t^2=n_an_r$. The question is whether this can agree with (11). Define the mismatch

$$\Delta=n_an_r-n_s^2=(n_an_r-\beta^2)-q_aq_r .$$

The squares of the two terms on the right are

$$(n_an_r-\beta^2)^2=n_a^2n_r^2-2n_an_r\beta^2+\beta^4,$$

$$q_a^2q_r^2=n_a^2n_r^2-(n_a^2+n_r^2)\beta^2+\beta^4 .$$

Their difference is $\beta^2(n_r-n_a)^2$. Dividing this difference of squares by the sum of the two terms gives

$$\Delta=\frac{\beta^2\,(n_r-n_a)^2}{n_an_r-\beta^2+q_aq_r}. \tag{13}$$

Premise 4 ensures $\beta^2<n_an_r$ and $q_aq_r>0$, so the denominator is positive. Thus $\Delta>0$ whenever $\beta\ne0$ and $n_a\ne n_r$, and the two requirements on $n_t$ contradict each other.

**Result.** Under premises 1–4, if $n_a\ne n_r$ and $\beta>0$, no index $n_t$ and thickness $d$ give $r_s=r_p=0$.

Both exceptions do occur. At $\beta=0$, a quarter-wave film with $n_t=\sqrt{n_an_r}$ has $w_s=w_p=1$. For $n_a=n_r$, the choice $n_t=n_a$ removes the interfaces altogether.

Brewster's angle gives you no further exception. From (1) and (3), $Y^{(p)}=q+\beta^2/q$, so

$$Y_a^{(p)}-Y_r^{(p)}=(q_a-q_r)\left(1-\frac{\beta^2}{q_aq_r}\right).$$

This vanishes at the Brewster condition $q_aq_r=\beta^2$, where the first condition in (7) holds for p at any thickness. But we obtained (8) from the s wave alone, and the argument from there to (13) made no use of the difference between the p admittances.

The result also covers light that comes back up through the resist from the wafer. The coating is symmetric under $z\to d-z$, so the reflection from below follows by exchanging $a$ and $r$ in (5) and (6). This leaves $D$ unchanged and turns $N$ into $-N^*$. The reflectance is therefore the same from both sides, and for at least one polarisation part of a returning oblique wave is sent down into the resist again.

## Step 5. The p reflection that remains

Snell's law gives $\beta^2=n_an_r\sin\theta_a\sin\theta_r$, and we also have $q_aq_r=n_an_r\cos\theta_a\cos\theta_r$. Adding the two turns (11) into

$$n_s^2=n_an_r\cos\psi,\qquad \psi=\theta_a-\theta_r . \tag{14}$$

Here $\psi$ is the angle through which the ray is deflected between ambient and resist. The mismatch is $\Delta=n_an_r(1-\cos\psi)$, so the two requirements agree if and only if the ray is not deflected.

With $w_s=1$, equations (12) and (14) give $w_p=1/\cos^2\psi$. Inserting this in (9), we obtain the p amplitude and reflectance of every coating that cancels s:

$$r_p=\frac{\sin^2\psi}{1+\cos^2\psi},\qquad R_p=\left(\frac{\sin^2\psi}{1+\cos^2\psi}\right)^2. \tag{15}$$

Differentiating Snell's law gives $d\theta_j/d\beta=1/q_j$, so $d\psi/d\beta=1/q_a-1/q_r$, which has the fixed sign of $n_r-n_a$. Hence $|\psi|$ grows steadily from zero while staying below $\pi/2$. If you redesign the coating for each $\beta$, the remaining $R_p$ therefore rises monotonically with $\beta$. For small $\beta$, $\psi=\beta(1/n_a-1/n_r)+O(\beta^3)$, and

$$r_p=\frac{(n_r-n_a)^2}{2n_a^2n_r^2}\,\beta^2+O(\beta^4).$$

The reflectance thus begins with the fourth power of the ray's numerical aperture.

## Step 6. The quarter-wave alternatives

Keep $\beta>0$ and $n_a\ne n_r$. You could cancel p instead, by making $w_p=1$. With $G=n_an_r/\sqrt{q_aq_r}$, the geometric mean of the two outer p admittances, this condition reads $q_t+\beta^2/q_t=G$. It is a quadratic in $q_t$, with the solutions

$$q_\pm=\tfrac12\left(G\pm\sqrt{G^2-4\beta^2}\right),\qquad n_\pm^2=\beta^2+q_\pm^2 . \tag{16}$$

Each outer admittance obeys $q+\beta^2/q\ge2\beta$, so $G\ge2\beta$, and both roots are real and positive. By (9) and (10), the s amplitude is then

$$r_s=\frac{q_aq_r-q_\pm^2}{q_aq_r+q_\pm^2}, \tag{17}$$

which Step 4 shows to be different from zero.

You could also ask for equal reflectances. In (9), $r$ increases with $w$ and changes sign when $w$ is replaced by $1/w$. So $R_s=R_p$ requires either $w_sw_p=1$ or $w_s=w_p$. Write $\chi=\theta_a+\theta_r$.

In the first case (12) gives $n_t^2=n_an_r$. Then $q_t^2=n_an_r(1-\sin\theta_a\sin\theta_r)$, and (9) yields

$$n_1^2=n_an_r,\qquad r_p=-r_s=\frac{1-\cos\psi}{1+\cos\chi}. \tag{18}$$

In the second case (10) gives $q_t^2/n_t^2=\cos\theta_a\cos\theta_r$. Solving for $n_t$ with (1), we find $w_s=(1-\cos\theta_a\cos\theta_r)/(\sin\theta_a\sin\theta_r)$ and

$$n_2^2=\frac{\beta^2}{1-\cos\theta_a\cos\theta_r},\qquad r_p=r_s=\frac{1-\cos\psi}{1-\cos\chi}. \tag{19}$$

Both amplitudes contain the factor $1-\cos\psi$ that measures the mismatch $\Delta$. The second film reflects less than the first when $\cos\chi<0$. Since $n_an_r\cos\chi=q_aq_r-\beta^2$, this happens beyond Brewster's angle.

## Dry ArF exposure at NA 0.93

Take $\lambda$ = 193 nm and the ray at the edge of the pupil, $\beta$ = 0.93. For the gas above the wafer I assume $n_a$ = 1, and for a lossless model resist I assume $n_r$ = 1.70. The figures below, including the coating indices, belong to this model.

Equation (1) gives $q_a$ = 0.368 and $q_r$ = 1.423. The ray meets the wafer at $\theta_a$ = 68.4° and travels in the resist at $\theta_r$ = 33.2°. Hence $\psi$ = 35.3° and $\chi$ = 101.6°, which puts it beyond Brewster's angle.

To cancel s, equation (11) demands $n_t^2$ = 1.388. To cancel p as well, we would need $n_t^2=n_an_r$ = 1.700. The gap, by (13), is $\Delta$ = 0.312.

The table uses (8) with $m=0$ for the thicknesses, and (15) and (17)–(19) for the reflectances. For the bare resist, $d=0$ in (5) and (6) gives $r=(Y_a-Y_r)/(Y_a+Y_r)$.

| Coating | $n_t$ | $d$ (nm) | $R_s$ (%) | $R_p$ (%) |
|---|---|---|---|---|
| None | – | 0 | 34.7 | 2.11 |
| Cancels s, $n_s$ | 1.178 | 66.7 | 0 | 4.00 |
| Cancels p, $n_-$ | 1.036 | 106 | 18.5 | 0 |
| Cancels p, $n_+$ | 2.110 | 25.5 | 55.6 | 0 |
| Equal reflectances, $n_1$ | 1.304 | 52.8 | 5.28 | 5.28 |
| Equal reflectances, $n_2$ | 1.118 | 77.8 | 2.34 | 2.34 |

Of the two films that treat the polarisations equally, the second reflects less, as Step 6 requires on this side of Brewster's angle. The film of index 1.178 and thickness 66.7 nm takes your s reflectance from 34.7 % to zero, but it raises the p reflectance from 2.11 % to 4.00 %. By Steps 3 and 5, every single lossless isotropic coating that cancels s for this ray leaves that same p reflectance.